# Photothermal ionization signal of shallow impurities in germanium

Light of photon flux $\Phi$ that excites a neutral donor with cross section $s_m$ produces $N_0\Phi s_m$ excitations per volume and time, where $N_0$ is the density of neutral donors in the ground level. If the extra electron density $\delta n$ in the band is linear in this rate, dimensions require

$$
\delta n=N_0W\,t_*,\qquad W=\Phi s_m ,
$$

with $t_*$ a time that can depend on the rates inside the crystal and on the level excited, but not on the photon flux. The photoconductivity is then $\Delta\sigma=q\mu\,\delta n$, with $q$ the elementary charge and $\mu$ the mobility, taken as constant. Dimensional analysis leaves $t_*$ open. It will turn out to be the product of a probability and a lifetime: the probability $P_m$ that an electron lifted to bound level $m$ reaches the band before it returns to the ground level, and the time $\tau$ for which the added electron density survives.

Consider n-type germanium with $N_D$ shallow donors and $N_A<N_D$ acceptors per volume. Each acceptor has taken one electron from a donor, so neutrality gives the density of ionized donors as $N_+=N_A+n$, where $n$ is the density of band electrons. A donor binds at most one electron. Its levels $i=0,1,2,\dots$ have binding energies $\varepsilon_i>0$, measured down from the band edge, and degeneracies $g_i$; level 0 is the ground level and the ionized donor has degeneracy 1. Phonons, band electrons and background radiation share the temperature $T$. The sample is uniform and optically thin. For acceptors the same argument holds with holes for electrons, $N_A$ and $N_D$ exchanged, and the valence-band density of states.

**Rates and detailed balance.** Take an upper level $u$ and a lower level $l$, separated by $\Delta=\varepsilon_l-\varepsilon_u$. For one pair of states, emission of a phonon or photon has the rate $w(1+n_B)$ and absorption the rate $wn_B$, with the same squared matrix element in $w$ and $n_B(\Delta)=1/[\exp(\Delta/kT)-1]$. Summing over final states, with $w$ averaged over the pairs, gives

$$
k_{ul}=g_lw(1+n_B)=A_{ul}(1+n_B),\qquad k_{lu}=g_uwn_B=\frac{g_u}{g_l}A_{ul}n_B .
$$

The spontaneous rate $A_{ul}=A^{\rm ph}_{ul}+A^{\rm rad}_{ul}$ contains phonon and radiative relaxation. Since $n_B/(1+n_B)=\exp(-\Delta/kT)$,

$$
k_{lu}\,g_l\,e^{\varepsilon_l/kT}=k_{ul}\,g_u\,e^{\varepsilon_u/kT}.
$$

Thermal escape from level $i$ to a band state of kinetic energy $E'$ absorbs a phonon of energy $\varepsilon_i+E'$. Let $D(E')$ be the density of band states per volume, $V$ the volume, and $w_i(E')$ the rate constant for one pair of states. With $G_i=VDw_i$ the escape rate is

$$
e_i=\int_0^\infty G_i(E')\,n_B(\varepsilon_i+E')\,dE' .
$$

In the reverse process a band electron can enter any of the $g_i$ states of an ionized donor. For a dilute thermal population the occupation of a band state is $(n/N_c)e^{-E'/kT}$, where $N_c=\int D\,e^{-E'/kT}dE'$. The capture rate per ionized donor is therefore $c_in$ with

$$
c_i=\frac{g_i}{N_c}\int_0^\infty G_i(E')\,(1+n_B)\,e^{-E'/kT}\,dE' .
$$

Here $n_B$ has the argument $\varepsilon_i+E'$, so $1+n_B=n_B\,e^{(\varepsilon_i+E')/kT}$. The factors in $E'$ cancel, the remaining integral is $e_i$, and

$$
e_i=c_i\,\frac{N_c}{g_i}\,e^{-\varepsilon_i/kT}.
$$

The germanium conduction band enters through $N_c$. It has four equivalent ellipsoidal valleys with masses $m_\perp,m_\perp,m_\parallel$. For each valley and spin, the integral over one wave-vector component is

$$
\int\frac{dk}{2\pi}\,e^{-\hbar^2k^2/2m_akT}=\left(\frac{m_akT}{2\pi\hbar^2}\right)^{1/2}.
$$

The product of three such factors, times two spins and four valleys, is

$$
N_c=8\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2},\qquad m_d=(m_\perp^2m_\parallel)^{1/3}.
$$

**The escape probability.** An electron in excited level $i$ leaves at the total rate $e_i+\sum_jk_{ij}$. Its next step leads to the band with probability $e_i/(e_i+\sum_jk_{ij})$, or to level $j$ with probability $k_{ij}/(e_i+\sum_jk_{ij})$, after which its chance of escape is $P_j$. Return to the ground level counts as failure, so $P_0=0$. Hence, for $i\ge1$,

$$
\Big(e_i+\sum_jk_{ij}\Big)P_i=e_i+\sum_{j\ge1}k_{ij}P_j .
$$

With one excited level this becomes

$$
P=\frac{e}{e+k_{\rm ph}+k_{\rm rad}} .
$$

Escape competes with the sum of the two relaxation rates. For $e\ll k_{\rm ph}+k_{\rm rad}$ the probability is small and follows the thermally activated $e$; in the opposite limit it tends to 1. With several levels, a deep excited level can also escape by climbing to a shallower one.

**From the excited level to the band density.** Let $N_i$ be the density of donors in level $i$. In the steady state each excited level obeys

$$
\Big(e_i+\sum_jk_{ij}\Big)N_i-\sum_{j\ge1}k_{ji}N_j=c_inN_++(k_{0i}+W\delta_{im})N_0 .
$$

Light-stimulated return from $m$ to the ground level is omitted, because $W$ is taken far below the relaxation rates. Multiply by $P_i$ and sum over $i\ge1$. After the names $i$ and $j$ are exchanged in the double sum, the left side is

$$
\sum_{i\ge1}N_i\Big[\Big(e_i+\sum_jk_{ij}\Big)P_i-\sum_{j\ge1}k_{ij}P_j\Big]=\sum_{i\ge1}e_iN_i ,
$$

where the equation for $P_i$ has been used. The flow from all excited levels into the band is thus

$$
\sum_{i\ge1}e_iN_i=nN_+\sum_{i\ge1}c_iP_i+N_0\Big(\sum_{i\ge1}k_{0i}P_i+WP_m\Big).
$$

The band gains this flow and $e_0N_0$, and loses $nN_+\sum_{i\ge0}c_i$. Equating gain and loss gives

$$
CnN_+=N_0(E+WP_m),
$$

$$
C=c_0+\sum_{i\ge1}c_i(1-P_i),\qquad E=e_0+\sum_{i\ge1}k_{0i}P_i .
$$

An electron captured into an excited level is lost to the band only if it relaxes to the ground level, which explains the factor $1-P_i$ in the net capture coefficient $C$. The rate $E$ is the thermal ionization rate of the ground level, by direct escape or through excited levels. The escape probabilities therefore govern both the generation and the loss of carriers.

In the dark, thermal equilibrium fixes the ratio of $E$ and $C$. If $\zeta$ is the Fermi energy measured from the band edge, then $n=N_ce^{\zeta/kT}$ and $N_0/N_+=g_0e^{(\zeta+\varepsilon_0)/kT}$. These populations balance every pair of rates above, so they solve the dark equations, and

$$
\frac EC=\frac{nN_+}{N_0}=n_1,\qquad n_1=\frac{N_c}{g_0}e^{-\varepsilon_0/kT}.
$$

This relation would fail if the sample saw background radiation hotter than the lattice. The equations for $P_i$, $C$ and $E$ would still hold, with the changed rates inserted.

**Linear response.** If few donors are excited, $N_0\simeq N_D-N_A-n$. When the populations of the excited levels adjust much faster than $n$, the band density follows

$$
\frac{dn}{dt}=(N_D-N_A-n)(E+WP_m)-Cn(N_A+n).
$$

Set $n=n_0+\delta n$, where $n_0$ is the dark density, and let $N_0=N_D-N_A-n_0$ from here on. The terms without light cancel. To first order in $W$, the products $W\delta n$ and $(\delta n)^2$ drop out, leaving

$$
\frac{d\,\delta n}{dt}=N_0WP_m-\big[E+C(N_A+2n_0)\big]\delta n .
$$

The term $2n_0$ arises because an added electron both raises the number of carriers and leaves another ionized donor that can capture. In the steady state

$$
\Delta\sigma=q\mu N_0WP_m\tau,\qquad \frac1\tau=C(N_A+2n_0)+E=C(N_A+2n_0+n_1).
$$

This identifies $t_*=P_m\tau$. The expansion requires $WP_m\ll1/\tau$ and $C\delta n\ll1/\tau$. A change of mobility through altered impurity scattering would add a term $qn_0\delta\mu$, which the assumption of constant $\mu$ leaves out.

For a spectrum recorded at constant flux, contributions of different final states add in this weak-light regime:

$$
\Delta\sigma(\nu)=q\mu\tau N_0\Phi\Big[\sum_{m\ge1}s_m(\nu)P_m+s_c(\nu)\Big].
$$

Here $s_c$ is the cross section for direct excitation into the band, whose escape probability is 1 if the electron cools within the band before capture. Bound-to-bound transitions thus appear as sharp lines in a photocurrent although the photon alone cannot free the electron. The line strengths are absorption strengths weighted by $P_m$. The lifetime cancels from the ratio of two lines, and the signal of a line divided by that of direct ionization at equal excitation rate is $P_m$.

**When the escape probability saturates.** It is tempting to expect the signal to level off once $P_m$ approaches 1. Whether it does depends on how carriers are captured. Suppose that capture and optical excitation use the same single excited level, with binding energy $\varepsilon$, degeneracy $g$ and relaxation rate $R$ to the ground level. Then $P=e/(e+R)$, $1-P=R/(e+R)$ and $C=c(1-P)$, so

$$
\frac PC=\frac{e}{cR}=\frac{N_c}{gR}\,e^{-\varepsilon/kT}.
$$

The denominator $e+R$ has cancelled. At negligible dark ionization, $n_0,n_1\ll N_A$, the lifetime is $1/(CN_A)$ and

$$
\delta n=\frac{N_0W}{N_A}\,\frac{N_c}{gR}\,e^{-\varepsilon/kT}.
$$

The signal keeps its activated rise even when nearly every excited electron escapes, because repeated escape after capture lengthens the lifetime. With constant $R$ and $N_c\propto T^{3/2}$, its apparent activation energy is

$$
-\frac{d\ln\delta n}{d(1/kT)}=\varepsilon+\tfrac32kT .
$$

If instead direct capture into the ground level dominates, $C\simeq c_0$, the signal follows $P/c_0$. It then loses its activated rise when $P$ saturates, apart from the temperature dependence of $c_0$.

At higher temperature the ground level empties in the dark. The density $n_0$ solves $n_0(N_A+n_0)=n_1(N_D-N_A-n_0)$. In the limit $n_1\gg N_D$ this gives $n_0\simeq N_D-N_A$, $N_0\simeq N_D(N_D-N_A)/n_1$ and $\tau\simeq1/(Cn_1)$, hence

$$
\delta n\simeq N_D(N_D-N_A)\,W\,\frac{P_m}{Cn_1^2}.
$$

For the single-level case the exponentials combine to $\exp[(2\varepsilon_0-\varepsilon)/kT]$, which falls on heating since $\varepsilon<\varepsilon_0$. One factor $1/n_1$ comes from the loss of neutral donors and the other from the shortened lifetime. Between the activated rise and this fall lies an optimum temperature.

**A model donor in germanium.** Take three levels, 1s, 2p$_0$ and 2p$_\pm$, numbered 0, 1 and 2, with round binding energies 10, 5 and 2 meV. The valley-orbit splitting of the 1s level is set to zero, so four valleys and two spins give $g_0=g_1=8$, and the two 2p$_\pm$ orbitals give $g_2=16$. The rough band masses 0.08 and 1.6 electron masses yield $m_d=0.217$ electron masses. The model is a truncation. Effective-mass theory with these masses and a dielectric constant of 15.4 puts 1s, 2p$_0$ and 2p$_\pm$ near 9.6, 4.7 and 1.7 meV. It places 2s, 3p$_0$ and 3s (about 3.5, 2.6 and 2.1 meV) between the two p levels, with a series of shallower levels above; all of these are omitted here. Real donors also have a split 1s level: a singlet near 12.9 meV and a triplet near 10.1 meV, as for phosphorus, would move the optimum found below from 7.5 K to about 8.7 K for otherwise similar rates.

The phonon relaxation rates are chosen as $A^{\rm ph}_{10}=A^{\rm ph}_{20}=10^8$ and $A^{\rm ph}_{21}=3\times10^8\ {\rm s^{-1}}$. Radiative relaxation to 1s has the rate $10^4\ {\rm s^{-1}}$ from either excited level. For exchange with the band the model uses $G_i=(r_i/\varepsilon_i)(1+E'/\varepsilon_i)^{-4}$ with $r_0,r_1,r_2=10^8,10^9,10^{10}\ {\rm s^{-1}}$. The remaining choices are $N_D=2\times10^{10}$ and $N_A=10^{10}\ {\rm cm^{-3}}$, $\Phi=10^{12}\ {\rm cm^{-2}s^{-1}}$, $\mu=10^5\ {\rm cm^2/(V\,s)}$, and $s_m=10^{-13}\ {\rm cm^2}$ for both lines, so $W=0.1\ {\rm s^{-1}}$.

At 7 K, $kT=0.603$ meV and $N_c=3.62\times10^{16}\ {\rm cm^{-3}}$. Numerical quadrature of the band integrals gives $e_1=2.10\times10^4$ and $e_2=5.45\times10^7\ {\rm s^{-1}}$. The thermal factors give $k_{10}=1.000\times10^8$, $k_{12}=4.18\times10^6$, $k_{20}=1.000\times10^8$ and $k_{21}=3.02\times10^8\ {\rm s^{-1}}$. Division of each escape equation by its total rate yields

$$
P_1=0.00020+0.0401P_2,\qquad P_2=0.1193+0.662P_1 .
$$

Their solution is $P_1=0.0051$ and $P_2=0.123$. In the first equation, the term with $P_2$ supplies 96% of $P_1$: an electron in 2p$_0$ escapes mainly by first climbing to 2p$_\pm$. With phonon relaxation removed and radiative relaxation kept, $P_2$ would be $e_2/(e_2+10^4\ {\rm s^{-1}})=0.9998$. In this model, phonon relaxation limits the yield.

The capture coefficients from the same quadrature are $c_0=1.08\times10^{-9}$, $c_1=1.84\times10^{-8}$ and $c_2=6.63\times10^{-7}\ {\rm cm^3/s}$. Therefore

$$
C=\big[0.011+0.184(0.995)+6.63(0.877)\big]\times10^{-7}=6.01\times10^{-7}\ {\rm cm^3/s}.
$$

With $n_1=2.86\times10^8\ {\rm cm^{-3}}$, the dark balance gives $n_0=2.71\times10^8$ and $N_0=9.73\times10^9\ {\rm cm^{-3}}$. The sum $N_A+2n_0+n_1$ is $1.083\times10^{10}\ {\rm cm^{-3}}$, so $\tau=1.54\times10^{-4}$ s. For the 2p$_\pm$ line

$$
\delta n=(9.73\times10^9)(0.1)(0.123)(1.54\times10^{-4})\simeq1.8\times10^4\ {\rm cm^{-3}},
$$

and $\Delta\sigma=q\mu\delta n=2.9\times10^{-10}$ S/cm. The 2p$_0$ line, at equal cross section, is weaker by the factor $P_1/P_2=0.042$. The approximations are well met here: $WP_2\simeq0.012\ {\rm s^{-1}}$ is far below $1/\tau\simeq6.5\times10^3\ {\rm s^{-1}}$, and a sample 0.5 cm thick absorbs a fraction $5\times10^{-4}$ of the light on the line.

The temperature dependence of the 2p$_\pm$ line follows from repeating the calculation:

| $T$ (K) | $P_2$ | $n_0$ (cm$^{-3}$) | $\tau$ (s) | $\delta n$ (cm$^{-3}$) |
|---|---|---|---|---|
| 4 | 0.008 | $4.9\times10^2$ | $9.0\times10^{-5}$ | $7.2\times10^2$ |
| 6 | 0.067 | $1.4\times10^7$ | $1.4\times10^{-4}$ | $9.2\times10^3$ |
| 8 | 0.190 | $1.9\times10^9$ | $1.2\times10^{-4}$ | $1.9\times10^4$ |
| 10 | 0.339 | $8.0\times10^9$ | $3.1\times10^{-5}$ | $2.1\times10^3$ |

At 4 K the apparent activation energy is 2.21 meV for $P_2$ but 2.52 meV for $\delta n$, which agrees with $\varepsilon_2+\frac32kT=2.52$ meV. The single-level formula works because the share of 2p$_\pm$ in the net capture, 97% here, hardly changes with temperature, and an electron that drops to 2p$_0$ seldom returns to the band. The size of that share belongs to the truncated ladder: a shallower level strongly coupled to the band would take most of the capture, and the apparent activation energy would then depend on how that level relaxes. An Arrhenius plot of $\delta n$ therefore does not give the binding energy of 2 meV directly. The measured $\Delta\sigma$ also carries the temperature dependence of $\mu$. In germanium this pure the mobility is limited mainly by acoustic phonons, is of order $10^6\ {\rm cm^2/(V\,s)}$ rather than the round $10^5$ used above, and falls roughly as $T^{-3/2}$, which cancels most of the term $\frac32kT$. An estimate with acoustic-phonon and ionized-impurity scattering gives about 2.1 meV for $\Delta\sigma$ at 4 K and a maximum of $\Delta\sigma$ near 7.3 K.

At constant mobility the signal peaks at 7.5 K with $\delta n=2.1\times10^4\ {\rm cm^{-3}}$, where $P_2$ is only 0.16 and still rising. If dark ionization is removed, by setting $N_0=N_D-N_A$ and $\tau=1/(CN_A)$, the signal continues upward, to $3.8\times10^4$ at 8 K and $1.0\times10^5\ {\rm cm^{-3}}$ at 10 K. The maximum is thus caused by dark ionization and not by saturation of the escape probability. It occurs when $n_0=8.8\times10^8\ {\rm cm^{-3}}$, so about 9% of the donors left neutral by compensation have been ionized.

An expansion shows why so little ionization suffices. For $N_D=2N_A$ and $x=n_1/N_A\ll1$, the dark balance gives $n_0\simeq n_1$. The factor $N_0$ falls as $1-x$, and $\tau$ contributes $1/(1+3x)$, so together they reduce the signal by $1-4x$. Since $n_1$ has the apparent activation energy $\varepsilon_0+\frac32kT$, rise and fall balance near

$$
4x\left(\varepsilon_0+\tfrac32kT\right)\simeq\varepsilon_2+\tfrac32kT .
$$

At 7.5 K this gives $x\simeq0.07$, or $n_0$ near $7\times10^8\ {\rm cm^{-3}}$, somewhat below the computed value because the first-order expansion overstates the loss. The large binding energy of the ground level makes dark ionization grow so steeply that a small ionized fraction already outweighs the gain in $P_m/C$.

The cancellation at high escape probability can be seen in a separate case at 7 K, with the 2 meV level as the sole excited level, no direct exchange between ground level and band, $r=10^{11}\ {\rm s^{-1}}$, $R=10^8\ {\rm s^{-1}}$, $N_D=2\times10^{12}$ and $N_A=10^{12}\ {\rm cm^{-3}}$. Now $P=0.84$, and the cancelled formula gives

$$
\delta n=0.1\times\frac{3.62\times10^{16}}{16\times10^8}\,e^{-2/0.603}\simeq8.2\times10^4\ {\rm cm^{-3}}.
$$

The coupling $r$ does not appear in this result. Stronger exchange with the band raises the escape probability $P=e/(e+R)$, but it raises the net capture coefficient $C=cR/(e+R)$ in the same proportion, since $e$ and $c$ are both proportional to $r$. When the pumped level is the only capture channel, the signal is set by the relaxation rate $R$ and the thermal factor of that level. With competing channels the coupling matters again: in the three-level model at 7 K, $\delta n$ for the 2p$_\pm$ line falls from $1.8\times10^4$ to $5.3\times10^3\ {\rm cm^{-3}}$ when $r_2$ is lowered from $10^{10}$ to $10^8\ {\rm s^{-1}}$.
